# Stable Berreman Reflection from an Arbitrarily Oriented Monoclinic Film

## The result and the setting

A plane wave of wavenumber $\nu$ falls at angle $\theta$ from a transparent medium of index $n_0$ on an absorbing monoclinic film of thickness $d$, which lies on a transparent half-space of index $n_s$. The film's four Berreman modes split into two that decay into the film and two that decay out of it. Let $W_\pm$ be bases of these two subspaces and $\Lambda_\pm$ the $2\times2$ matrices that represent the Berreman matrix in them. The film and its substrate then act on the surface above through

$$R_L=e^{-ik_0\Lambda_-d}\,R_b\,e^{ik_0\Lambda_+d},\qquad k_0=2\pi\nu ,\tag{1}$$

where $R_b$ is the modal reflection at the lower interface. Both exponentials decay, whatever the thickness. The resulting reflection and transmission matrices $r,t$ satisfy, for every incident polarization,

$$r^\dagger r+\frac{t^\dagger F_s t}{n_0\cos\theta}+A=1 ,\tag{2}$$

with $F_s$ the flux matrix of the substrate and $A$ the Joule loss integrated over the film.

The film is homogeneous and nonmagnetic, with a local, symmetric permittivity $\varepsilon$. Its loss part $\varepsilon''=(\varepsilon-\varepsilon^\dagger)/2i$ is positive definite. Fields vary as $e^{-i\omega t}$, $z$ points into the film, and $xz$ is the plane of incidence. With $h=Z_0H$, where $Z_0$ is the vacuum impedance, Maxwell's equations are $\nabla\times E=ik_0h$ and $\nabla\times h=-ik_0D$, where $D=\varepsilon E$ is in units of $\varepsilon_0$.

## The first-order system

All fields share the factor $e^{ik_0\xi x}$, $\xi=n_0\sin\theta$, and do not depend on $y$. Two components of Maxwell's equations contain no $z$ derivative:

$$h_z=\xi E_y,\qquad D_z=-\xi h_y .$$

The other four are

$$\begin{aligned}E_x'&=ik_0(h_y+\xi E_z),& h_y'&=ik_0D_x,\\ E_y'&=-ik_0h_x,& h_x'&=ik_0(\xi^2E_y-D_y).\end{aligned}\tag{3}$$

Writing out $D_z$ gives the normal field,

$$E_z=-\frac{\xi h_y+\varepsilon_{zx}E_x+\varepsilon_{zy}E_y}{\varepsilon_{zz}} .$$

Insert this in $E_x'$, in $D_x$ and in $D_y$. With the continuous quantities $\psi=(E_x,h_y,E_y,-h_x)^T$ the result is $\psi'=ik_0\Delta\psi$,

$$\Delta=\begin{pmatrix}-\xi\varepsilon_{zx}/\varepsilon_{zz}&1-\xi^2/\varepsilon_{zz}&-\xi\varepsilon_{zy}/\varepsilon_{zz}&0\\ \eta_{xx}&-\xi\varepsilon_{xz}/\varepsilon_{zz}&\eta_{xy}&0\\0&0&0&1\\ \eta_{yx}&-\xi\varepsilon_{yz}/\varepsilon_{zz}&\eta_{yy}-\xi^2&0\end{pmatrix},$$

where $\eta_{ij}=\varepsilon_{ij}-\varepsilon_{iz}\varepsilon_{zj}/\varepsilon_{zz}$. The last row is $-h_x'=ik_0(D_y-\xi^2E_y)$.

Orientation enters through $\varepsilon=Q\varepsilon_cQ^T$, with $Q=R_z(\phi)R_x(\tau)R_z(\chi)$. The crystal tensor $\varepsilon_c$ refers to the axes $a$, $c^*$ and the line of $b$. Monoclinic symmetry leaves one off-diagonal element, $ac^*$. Because it is complex, the real and imaginary parts of $\varepsilon_c$ generally have different principal axes, and no rotation need diagonalize both.

In an isotropic medium of index $n$ let $c=\sqrt{1-\xi^2/n^2}$ with $\mathrm{Im}\,c\ge0$. The $p$ and $s$ waves of unit electric amplitude travelling along $\pm z$ are

$$p:\ (\pm c,\,n,\,0,\,0)^T,\qquad s:\ (0,\,0,\,1,\,\pm nc)^T .$$

The sign of the reflected $p$ wave keeps $(p,s,k)$ right-handed. Collect the two incident vectors in $W_i$, the reflected ones in $W_r$ and the transmitted ones in $W_s$. In $r_{sp}$ the outgoing wave is $s$ and the incoming wave $p$.

## What goes wrong with the plain transfer matrix

The direct scheme carries the substrate field back to the top and matches it there:

$$e^{-ik_0\Delta d}W_s\,t=W_i+W_r\,r .$$

This is four equations for each incident polarization, and it is algebraically correct. In finite precision it fails. Expand a column of $W_s$ in film modes with eigenvalues $q_m$. Going back through the film multiplies mode $m$ by a factor of modulus $e^{k_0d\,\mathrm{Im}\,q_m}$. The two modes with $\mathrm{Im}\,q>0$ grow; call their decay constants $\kappa_1>\kappa_2$. Both columns become nearly parallel to the faster-growing mode. The second direction, which is needed to match two polarizations, survives as a relative remainder of order $e^{-(\kappa_1-\kappa_2)k_0d}$. With rounding unit $u\approx10^{-16}$ the error of $r$ is therefore of order

$$u\,e^{(\kappa_1-\kappa_2)k_0d} ,\tag{4}$$

until it saturates near one. The difference of the decay constants sets this loss. Overflow is a separate failure, set by $\kappa_1$ alone.

The cure is to carry each mode only in the direction in which it decays. That requires a reliable sorting rule, a basis that always exists, and a way of joining the two directions.

## Sorting by decay and by flux

The rule comes from the energy flux

$$S=\mathrm{Re}(E_xh_y^*-E_yh_x^*)=\tfrac12\psi^\dagger J\psi ,$$

where $J$ exchanges components 1 with 2 and 3 with 4. The time-averaged Poynting flux is $S/2Z_0$. Differentiate and use (3):

$$\begin{aligned}S'=\mathrm{Re}\big[&ik_0|h_y|^2+ik_0\xi E_zh_y^*-ik_0E_xD_x^*\\&+ik_0|h_x|^2+ik_0\xi^2|E_y|^2-ik_0E_yD_y^*\big].\end{aligned}$$

The three terms with squared moduli are imaginary and drop out. Since $\xi$ is real, $\xi h_y^*=-D_z^*$, and the rest combine to

$$S'=\mathrm{Re}(-ik_0\,E\cdot D^*)=-k_0E^\dagger\varepsilon''E .\tag{5}$$

A single mode $e^{ik_0qz}$ has $S\propto e^{-2k_0z\,\mathrm{Im}\,q}$, so that

$$2\,\mathrm{Im}(q)\,S=E^\dagger\varepsilon''E>0 .\tag{6}$$

Here $E\neq0$, because (3) would otherwise make $h$ vanish too. Each mode thus carries energy in the direction in which it decays. The sign of $\mathrm{Re}\,q$ plays no part.

There are two modes of each kind. By (6) no $q$ is real. Deform $\varepsilon$ linearly into an isotropic absorber. The loss part stays positive definite on the way, and $\varepsilon_{zz}$, whose imaginary part is positive, never vanishes. The eigenvalues move continuously and cannot cross the real axis. At the end they are $\pm\sqrt{\varepsilon-\xi^2}$, each twice, so the count is two and two throughout.

In the lossless limit some $q$ may become real. Equation (6) shows that infinitesimal loss gives $\mathrm{Im}\,q$ the sign of $S$, so propagating modes are sorted by flux and evanescent ones still by $\mathrm{Im}\,q$. The rule fails at grazing modes, where $S=0$ and a forward and a backward mode merge.

## Subspaces instead of eigenvectors

Two decaying eigenvectors need not be distinct. At normal incidence along $b$, take the transverse permittivity

$$\begin{pmatrix}e+\delta&i\delta\\i\delta&e-\delta\end{pmatrix}.$$

Its trace is $2e$ and its determinant $e^2-\delta^2+\delta^2=e^2$, so $e$ is a double eigenvalue. Subtracting $e$ leaves a nonzero matrix whose square vanishes, so there is a single eigenvector. The corresponding field is a Voigt wave. For $e=4+0.5i$ and $\delta=0.4$ the loss matrix has eigenvalues 0.9 and 0.1, so the medium is passive. The condition number of the computed eigenvector matrix is then about $6\times10^7$, so working in an eigenvector basis can cost several digits.

An ordered Schur decomposition, which sorts the eigenvalues along the diagonal of a triangular matrix, avoids this. It is done twice, once with the forward eigenvalues first and once with the backward ones first. The two leading columns of each result give orthonormal bases with

$$\Delta W_\pm=W_\pm\Lambda_\pm ,$$

where $\Lambda_\pm$ is upper triangular. The two spectra are disjoint, so the bases together span all four dimensions. In the Voigt case their joint condition number is 2.1. The general film solution is

$$\psi(z)=W_+e^{ik_0\Lambda_+z}a+W_-e^{ik_0\Lambda_-(z-d)}b .\tag{7}$$

Differentiation confirms it, because $W_\pm\Lambda_\pm=\Delta W_\pm$. Each exponential is referred to the face from which its waves start, $z=0$ for $a$ and $z=d$ for $b$.

A triangular $\Lambda_+$ can produce terms such as $z\,e^{ik_0qz}$, so decaying eigenvalues alone do not exclude transient growth of $|a|$. The flux does so in its own metric. Let $F_+=\frac12W_+^\dagger JW_+$. Integrating (5) over a half-infinite crystal gives

$$a^\dagger F_+a=k_0\int_0^\infty E^\dagger\varepsilon''E\,dz>0 .$$

Hence $F_+$ is positive definite. Over a thickness $d$ the quantity $a^\dagger F_+a$ falls by the absorbed power, so the forward propagator is a contraction in this metric. The same argument with $z$ reversed covers the backward waves.

## Joining the two directions

At the lower face let $a_d=e^{ik_0\Lambda_+d}a$. Continuity reads $W_+a_d+W_-b=W_st_d$, or

$$\begin{pmatrix}W_-&-W_s\end{pmatrix}\begin{pmatrix}b\\t_d\end{pmatrix}=-W_+a_d .$$

The solution defines $b=R_ba_d$ and $t_d=T_ba_d$. The matrix is invertible: if $W_-b=W_st_d$ with $b\ne0$, the left side carries negative flux and the right side none or positive flux. So $b=0$, and then $t_d=0$, because the columns of $W_s$ are independent.

At $z=0$ the backward amplitude is $e^{-ik_0\Lambda_-d}R_be^{ik_0\Lambda_+d}a=R_La$, which is (1). With $G=W_++W_-R_L$ the upper interface gives

$$\begin{pmatrix}G&-W_r\end{pmatrix}\begin{pmatrix}a\\r\end{pmatrix}=W_i,\qquad t=T_be^{ik_0\Lambda_+d}a .\tag{8}$$

This is solvable too. Without incident light the flux into a film with $a\neq0$ is positive, being the absorbed plus transmitted power, whereas the reflected waves carry flux $-n_0\cos\theta$ times their squared amplitude. Both must vanish.

A further layer on top, with bases $V_\pm$, needs no new idea. One solves $V_+a'+V_-b'=Ga$ for $b'$ and $a$ in terms of $a'$, propagates as in (1), and continues upward. For a very thick crystal $R_L\to0$ and $G\to W_+$, so the half-space reflection needs only the forward subspace.

## Energy balance and reciprocity

For an incident Jones vector $v$ the flux above the film is $n_0\cos\theta\,(v^\dagger v-v^\dagger r^\dagger rv)$. The cross terms drop out: for $p$, for instance, $\mathrm{Re}[(1-r)(1+r^*)]=1-|r|^2$. Below the film the flux is $v^\dagger t^\dagger F_stv$ with $F_s=n_s\,\mathrm{Re}(c_s)\,\mathbf 1$. Let $\mathcal E(z)$ be the $3\times2$ matrix of fields excited by unit $p$ and $s$ waves. Integrating (5) and dividing by the incident flux gives (2) with

$$A=\frac{k_0}{n_0\cos\theta}\int_0^d\mathcal E^\dagger\varepsilon''\mathcal E\,dz .$$

The balance holds for every complex $v$, so it is an identity between Hermitian matrices. It includes the interference of $p$ and $s$ in its off-diagonal elements. The eigenvalues of $r^\dagger r$ are the smallest and largest reflectances over all polarizations.

Energy conservation alone does not prove a reflection matrix right, since a wrong but passive tensor would satisfy it. The symmetry of $\varepsilon$ gives another condition. For two solutions with in-plane indices $\xi$ and $-\xi$, Maxwell's equations give

$$\nabla\cdot(E_1\times h_2-E_2\times h_1)=ik_0(E_1\cdot\varepsilon E_2-E_2\cdot\varepsilon E_1)=0 .$$

The product does not depend on $x$, so its $z$ component is constant in $z$. In the substrate both solutions are outgoing with the same ratios $E_x/h_y$ and $E_y/h_x$, and the constant is zero. Above the film, with incident amplitudes $i$ and reflected amplitudes $\rho$, it equals

$$2n_0\cos\theta\,\big[i_{1p}\rho_{2p}-\rho_{1p}i_{2p}-i_{1s}\rho_{2s}+\rho_{1s}i_{2s}\big]=0 .$$

With $\Sigma=\mathrm{diag}(1,-1)$ this says $\Sigma r(-\xi)=r(\xi)^T\Sigma$. Turning the crystal by $180^\circ$ about $z$ is equivalent to reversing $\xi$, because the rotation changes the sign of every component of $\psi$ together. Therefore

$$r(\phi+180^\circ)=\Sigma\,r(\phi)^T\Sigma .$$

The diagonal elements are unchanged, and the two conversion elements trade places with a change of sign. If $b$ is normal to the plane of incidence, $\varepsilon_{xy}=\varepsilon_{yz}=0$. Then $\Delta$ is block diagonal and conversion vanishes.

## A membrane on diamond

The example is a 1 µm film in the regime of a β-Ga₂O₃ membrane on diamond ($n_s=2.4$), lit from air at $60^\circ$ and 720 cm⁻¹, between the two highest phonon resonances of the model. The orientation is $(\phi,\tau,\chi)=(25^\circ,50^\circ,-30^\circ)$. The tensor is a sum of damped oscillators,

$$\varepsilon_c=3.6+\sum_j\frac{A_j^2}{\nu_j^2-\nu^2-i\gamma\nu}\,u_ju_j^T,\qquad\gamma=10\ \mathrm{cm^{-1}} .$$

Six dipoles $u_j$ lie at various angles in the $a$–$c^*$ plane and three lie along $b$. The in-plane modes, given as ($\nu_j$, $A_j$ in cm⁻¹; angle from $a$), are (740, 300; 48°), (690, 480; 5°), (570, 800; 106°), (430, 800; 21°), (360, 800; 144°) and (270, 600; 160°). The $b$ modes are (660, 540), (450, 730) and (300, 600). These are rough rounded values and not a fit.

At 720 cm⁻¹ the nonzero elements are $aa=-4.07+1.29i$, $ac^*=2.26+0.40i$, $c^*c^*=1.20+0.53i$ and $bb=-2.42+0.36i$. The in-plane axis along which the real part is algebraically largest follows from $\tan2\alpha=2(2.26)/(-4.07-1.20)$, which gives $\alpha=69.7^\circ$ from $a$. For the imaginary part it is $23.2^\circ$. The real part has in-plane eigenvalues

$$-1.43\pm\sqrt{2.63^2+2.26^2}\approx2.0,\ -4.9 .$$

Together with $bb$, one is positive and two are negative: the medium is hyperbolic.

The forward modes are $q=2.51+0.71i$ and $0.36+1.90i$; the backward ones are $0.08-2.00i$ and $-1.19-0.39i$. They are not negatives of each other: the four add up to the trace of $\Delta$, $-2\xi\varepsilon_{xz}/\varepsilon_{zz}$, which is not zero in this orientation. One backward mode has $\mathrm{Re}\,q>0$, so sorting by phase would have put three modes in the forward set.

Equation (8) gives $r_{pp}=-0.018+0.479i$ and $r_{sp}=0.003+0.211i$. Incident $p$ light is thus reflected as $0.229$ in $p$ and $0.045$ in $s$, in total $R_p=0.274$. With transmission 0.433 and absorption 0.293 the sum is one to rounding. The absorption came from quadrature of the local loss, and the largest element of the error in (2) is $7\times10^{-16}$. For $s$ light $R_s=0.540$. Over all polarizations the reflectance runs from 0.150 to 0.664, beyond both values. After a half-turn of the crystal $|r_{ps}|^2$ and $|r_{sp}|^2$ change from 0.022 and 0.045 to 0.045 and 0.022, as reciprocity requires.

An independent calculation found the modes from the determinant of the three-dimensional wave equation and matched both interfaces in one $8\times8$ system. Its $r$ and $t$ differ from the present ones by at most $9\times10^{-16}$.

Now let the same film be lit from the diamond at $60^\circ$, by light travelling towards $-x$ and $-z$. Inverting all coordinates leaves $\varepsilon$ unchanged and restores the setting above with the outer media exchanged. Then $\xi=2.08>1$ and the exit waves in air are evanescent. No power is transmitted, and $R_p=0.320$ and $A_p=0.680$ exhaust the budget. Light travelling towards $+x$ and $-z$ also transmits no power, but its $R_p$ is different.

## Thickness and the two algorithms

Here $k_0=2\pi\times0.072=0.452$ µm⁻¹. Equation (4) predicts growth of the plain scheme's error as $e^{0.452(1.90-0.71)d}=e^{0.54d}$, with $d$ in µm. At 10 µm the factor is about 220, and the expected error is some $10^{-14}$. At 100 µm it is about $10^{23}$, and nothing should remain. The largest error in an element of $r$, relative to unit incident amplitude, was measured against the same transfer matrix evaluated with 1200 digits:

| $d$ (µm) | $R_p$ | stable | plain |
|---:|---:|---:|---:|
| 1 | 0.274 | $5\times10^{-16}$ | $7\times10^{-17}$ |
| 10 | 0.292 | $6\times10^{-16}$ | $9\times10^{-15}$ |
| 100 | 0.293 | $5\times10^{-16}$ | 1.5 |
| 500 | 0.293 | $5\times10^{-16}$ | 1.4 |

For the thin film the plain method is as good as the stable one. Its failure at 100 µm occurs without overflow, which in double precision needs $0.452\times1.90\,d>709$, or $d$ above about 820 µm. A finite answer is therefore no sign of a correct one.

The approach of $R_p$ to its half-space value 0.293 is set by the slowest round trip, whose amplitude factor is $e^{-0.452(0.71+0.39)d}$. This is 0.6 at 1 µm and 0.007 at 10 µm. In this orientation and at this frequency a 500 µm wafer reflects as a half-space.

With angle, orientation and the 1 µm thickness fixed, $R_p$ is 0.139 at 600 cm⁻¹ and 0.543 at 760 cm⁻¹. At 800 cm⁻¹ the film transmits only 0.002 of $p$ light and absorbs 0.807. The calculation establishes these values for the model tensor but does not isolate one cause for them. The near-opacity at 800 cm⁻¹ should not be read as a property of β-Ga₂O₃: a more detailed oscillator set, close to published fits, transmits more than half of the $p$ light there.

## The model beside a real film

Wafers of β-Ga₂O₃ are typically about half a millimetre thick, and thin membranes bonded to diamond are of interest because the oxide conducts heat poorly. The rough phonon parameters place the example in this regime but do not predict a particular sample. At 720 cm⁻¹, moving the 740 cm⁻¹ mode up by 3 cm⁻¹ adds 0.016 to $R_p$, lowering its strength $A_j$ by 10 % adds 0.027, and the more detailed oscillator set raises $R_p$ by about 0.1. Of the assumptions about the geometry, the one most easily broken is the half-infinite diamond. A real plate has a rear face. If that face is parallel to the front and borders on air, its first reflection returns 0.035 of the incident $p$ power through the film when it adds incoherently, and all bounces together return 0.038. If the rear light adds coherently, $R_p$ lies between 0.27 and 0.41, depending on the plate thickness. The example therefore applies when rear light is suppressed or separated from the front reflection. Heating can be of similar size: lowering all phonon frequencies by 1 % and doubling their damping, an assumed change, moves $R_p$ by $-0.035$. Free carriers were left out. With an isotropic mass of $0.28\,m_e$ and a mobility of 100 cm²/Vs, a density of $10^{16}$ cm⁻³ adds 0.0002, but $10^{18}$ cm⁻³, a doping found in device layers, adds 0.025. A thickness 5 % larger adds 0.007, one degree more tilt changes $R_p$ by $-0.006$, and a beam spread of $\pm3^\circ$ in the plane of incidence adds 0.001. Roughness, a bonding layer and strain are not included. For these numbers, knowledge of the sample limits the accuracy long before the arithmetic does.

## Computed values

```
wavenumber 720 1/cm, incidence 60 deg, film 1.0 um
index: incident 1.0, substrate 2.4; xi = 0.8660
Euler angles z-x-z (deg): 25.0 50.0 -30.0
a-c modes (center 1/cm, strength 1/cm, angle deg):
  (740, 300, 48) (690, 480, 5) (570, 800, 106) (430, 800, 21) (360, 800, 144) (270, 600, 160)
b modes (center, strength in 1/cm): (660, 540) (450, 730) (300, 600)
eps_inf 3.6, damping 10 1/cm
eps aa: -4.065+1.292j
eps ac*: 2.261+0.397j
eps c*c*: 1.203+0.533j
eps bb: -2.421+0.356j
major axis from a: eps' 69.7 deg, eps'' 23.2 deg
forward q: 2.5065+0.7102j 0.3573+1.8998j
backward q: 0.0815-2.0036j -1.1878-0.3873j
flux-metric norm of forward propagator: 0.8080
r_pp = -0.0180+0.4785j, r_ps = -0.1028-0.1076j
r_sp = 0.0031+0.2112j, r_ss = -0.6688-0.2664j
p in: R to p 0.2293, R to s 0.0446, T 0.4333, A 0.2929
s in: R to p 0.0221, R to s 0.5182, T 0.3853, A 0.0744
largest energy-matrix error 7.2e-16
largest difference from wave-equation matching 8.7e-16
reflectance over all polarizations: 0.1500 to 0.6642
half-turn: |r_ps|^2 0.0446, |r_sp|^2 0.0221
from diamond at 60 deg, air exit: R_p 0.3196, A_p 0.6804
spectrum (1/cm): R_p, R_s, T_p, A_p
  600: 0.1393 0.4367 0.7682 0.0925
  680: 0.1815 0.6994 0.4104 0.4081
  720: 0.2739 0.5404 0.4333 0.2929
  760: 0.5430 0.5813 0.2139 0.2432
  800: 0.1917 0.4644 0.0016 0.8066
thickness (um): R_p, stable error, plain-transfer error (inf = overflow)
  1: 0.2739 4.7e-16 7.3e-17
  10: 0.2923 5.6e-16 9.1e-15
  100: 0.2928 5.4e-16 1.5e+00
  500: 0.2928 5.4e-16 1.4e+00
half-space R_p 0.2928
Voigt case, condition: eigenvectors 6e+07, Schur bases 2.1
changes of R_p by neglected effects:
  carriers: mass 0.28 m_e, mobility 100 cm2/Vs
  density 1e+16 1/cm3: +0.0002
  density 1e+18 1/cm3: +0.0251
  hot film, phonons -1 %, damping x2: -0.0350
  beam spread +-3 deg in the plane: +0.0007
  tilt error +1 deg: -0.0056
  thickness +5 %: +0.0065
  first rear bounce in diamond, at most: +0.1746
```
